**Finite-thickness correction to Stoney curvature**

For equal biaxial moduli, the program tests κ/κ_St = (1+h)⁻³ = 1 − 3h + …, where κ is the bilayer curvature, κ_St the Stoney curvature from the misfit stress, and h the film-to-substrate thickness ratio. It finds κ by minimizing the elastic energy sampled through the thickness and asserts agreement with the closed formulas for equal and unequal moduli. The measured leading coefficient is −2.9999, and the one per cent limit is h = 1/298 relative to Stoney or 1/301 relative to the true curvature. With the actual mean film stress in place of the misfit stress, the coefficient is +1 and the limit is 1/100. Further assertions cover the three-dimensional elastic solution, the gravity sag, the dislocation energy minimum, and the large-deflection estimate against a numerical solution of the von Karman equations. For an 8 µm AlGaAs film with rough typical parameters, the correction is −3.6 % on a 650 µm GaAs wafer and −14.4 % on a chip thinned to 150 µm. The output also sizes neglected effects. One is a possible loss of curvature through dislocation relaxation at growth temperature, which depends strongly on the difference in thermal expansion: it is 38 % for the rough 0.6 ppm/K used here, but only about 12 % for 0.87 ppm/K.

## Verification by program

```python
"""
Curvature of a film-substrate bilayer compared with the Stoney formula.
Result under test: for equal biaxial moduli
    kappa / kappa_Stoney = (1 + h)**(-3) = 1 - 3 h + ...,   h = h_f / h_s,
where kappa_Stoney = 6 M_f misfit h_f / (M_s h_s**2).
h_f, h_s : film and substrate thickness; M_f, M_s : biaxial moduli
misfit   : elastic film strain on a flat rigid substrate, tension positive
kappa    : curvature, positive when the film side is concave
If the actual mean film stress replaces M_f*misfit, the ratio is 1/(1-h+h**2).
SI units inside the program.
"""
import numpy as np
import sympy as sp
from scipy.constants import g as gravity
from scipy.integrate import solve_bvp
from scipy.optimize import brentq, minimize_scalar

NODES, WEIGHTS = np.polynomial.legendre.leggauss(4)


def sample_layers(h_f, h_s, M_f, M_s):
    """Heights above the interface and modulus-weighted quadrature weights."""
    z = np.concatenate([h_s * (NODES - 1) / 2, h_f * (NODES + 1) / 2])
    w = np.concatenate([M_s * h_s * WEIGHTS / 2, M_f * h_f * WEIGHTS / 2])
    return z, w


def minimize_energy(h_f, h_s, misfit, M_f, M_s):
    """Curvature and mean film stress from least elastic energy."""
    z, w = sample_layers(h_f, h_s, M_f, M_s)
    free_strain = np.repeat([0.0, misfit], len(NODES))
    root = np.sqrt(w / M_s / h_s)
    matrix = np.column_stack([root, -root * z / h_s])
    e0, scaled = np.linalg.lstsq(matrix, -root * free_strain, rcond=None)[0]
    strain = e0 - scaled * z / h_s + free_strain
    n = len(NODES)
    return scaled / h_s, np.sum(w[n:] * strain[n:]) / h_f


def stoney(h_f, h_s, stress, M_s):
    return 6 * stress * h_f / (M_s * h_s**2)


def ratio_misfit(h, m=1.0):
    kappa, _ = minimize_energy(h, 1.0, 1e-3, m, 1.0)
    return kappa / stoney(h, 1.0, m * 1e-3, 1.0)


def ratio_mean_stress(h):
    kappa, mean = minimize_energy(h, 1.0, 1e-3, 1.0, 1.0)
    return kappa / stoney(h, 1.0, mean, 1.0)


def bending_stiffness(h_f, h_s, M_f, M_s):
    """Second moment of the modulus about the neutral plane."""
    z, w = sample_layers(h_f, h_s, M_f, M_s)
    centre = np.sum(w * z) / np.sum(w)
    return np.sum(w * (z - centre)**2)


# Spherical bending satisfies three-dimensional elasticity in a cubic layer
x, y, zz, e0, k, em, c11, c12, slope = sp.symbols("x y z e0 k em c11 c12 s")
in_plane = e0 - k * zz + em
normal = sp.solve(c11 * slope + 2 * c12 * in_plane, slope)[0]
u = (e0 - k * zz) * x
v = (e0 - k * zz) * y
w_disp = k * (x**2 + y**2) / 2 + sp.integrate(normal, zz)
assert sp.simplify(sp.diff(u, zz) + sp.diff(w_disp, x)) == 0
assert sp.simplify(sp.diff(v, zz) + sp.diff(w_disp, y)) == 0
assert sp.diff(u, y) + sp.diff(v, x) == 0
sxx = c11 * (sp.diff(u, x) + em) + c12 * (sp.diff(v, y) + em)
sxx += c12 * sp.diff(w_disp, zz)
assert sp.simplify(sxx - (c11 + c12 - 2 * c12**2 / c11) * in_plane) == 0
assert sp.simplify(sp.diff(sxx, x)) == 0

# Closed bilayer formulas against energy minimization
for h in (0.001, 0.02, 0.1, 0.5, 1.5):
    assert abs(ratio_misfit(h) * (1 + h)**3 - 1) < 1e-9
    assert abs(ratio_mean_stress(h) * (1 - h + h**2) - 1) < 1e-9
    mean = minimize_energy(h, 1.0, 1e-3, 1.0, 1.0)[1]
    assert abs(mean / 1e-3 - (1 / (1 + h) - 3 * h / (1 + h)**3)) < 1e-9
    for m in (0.3, 1.03, 2.0):
        full = (1 + h) / (1 + 4*m*h + 6*m*h**2 + 4*m*h**3 + m**2 * h**4)
        assert abs(ratio_misfit(h, m) / full - 1) < 1e-9

# Leading coefficients measured at a very small thickness ratio
tiny = 1e-5
slope_equal = (ratio_misfit(tiny) - 1) / tiny
slope_mean = (ratio_mean_stress(tiny) - 1) / tiny
assert abs(slope_equal + 3) < 1e-3
assert abs(slope_mean - 1) < 1e-3
for m in (0.3, 2.0):
    assert abs((ratio_misfit(tiny, m) - 1) / tiny - (1 - 4 * m)) < 2e-3

# Stiffness alone explains the correction for equal moduli, not otherwise
bare = bending_stiffness(0.0, 1.0, 1.0, 1.0)
stiff_equal = bare / bending_stiffness(0.1, 1.0, 1.0, 1.0)
stiff_double = bare / bending_stiffness(0.1, 1.0, 2.0, 1.0)
assert abs(stiff_equal / ratio_misfit(0.1) - 1) < 1e-9
assert abs(stiff_double / ratio_misfit(0.1, 2.0) - 1) > 0.05

# One per cent limits
limit_stoney = brentq(lambda h: ratio_misfit(h) - 0.99, 1e-5, 0.1)
limit_true = brentq(lambda h: 1 / ratio_misfit(h) - 1.01, 1e-5, 0.1)
limit_mean = brentq(lambda h: ratio_mean_stress(h) - 1.01, 1e-5, 0.1)
assert 295 < 1 / limit_stoney < 300 < 1 / limit_true < 305
assert 95 < 1 / limit_mean < 105


def large_deflection_loss(kappa, radius, H, nu):
    """Fractional loss of average curvature from von Karman equations."""
    coupling = 12 * (1 - nu**2) * kappa**2 * radius**4 / H**2

    def rhs(r, f):
        a, da, b, db = f
        return np.vstack([da, coupling * a * b, db, -a**2 / 2])

    def edges(f0, f1):
        return np.array([f0[1], f0[3], f1[2],
                         f1[1] + (1 + nu) * (f1[0] - 1)])

    r = np.linspace(0, 1, 41)
    guess = np.vstack([np.ones_like(r), 0 * r, (1 - r**2) / 16, -r / 8])
    sol = solve_bvp(rhs, edges, r, guess, S=np.diag([0., -3., 0., -3.]),
                    tol=1e-8, max_nodes=20000)
    assert sol.success
    return 1 - sol.y[0, -1]


def large_deflection_estimate(kappa, radius, H, nu):
    return (1 - nu) * kappa**2 * radius**4 / (16 * H**2)


small_kappa = np.sqrt(16 * 1e-3 / 0.7)
loss_test = large_deflection_loss(small_kappa, 1.0, 1.0, 0.3)
loss_formula = large_deflection_estimate(small_kappa, 1.0, 1.0, 0.3)
assert abs(loss_test / loss_formula - 1) < 0.01

# Gravity sag of a simply supported disc satisfies plate equation and edges
r, R, q, D, n = sp.symbols("r R q D n", positive=True)
sag = q * (R**2 - r**2) / (64 * D) * ((5 + n) / (1 + n) * R**2 - r**2)


def laplacian(f):
    return sp.diff(r * sp.diff(f, r), r) / r


assert sp.simplify(laplacian(laplacian(sag)) - q / D) == 0
edge_moment = sp.diff(sag, r, 2) + n * sp.diff(sag, r) / r
assert sp.simplify(edge_moment.subs(r, R)) == 0
sag_centre = sp.lambdify((q, R, D, n), sag.subs(r, 0))

# Example inputs: rough typical values for AlGaAs on (001) GaAs
C11, C12 = 119e9, 54e9
film = 8e-6
misfit = -7.0e-4
density = 5320.0
expansion_gap = 0.6e-6
room_T, growth_T, warming = 300.0, 973.0, 60.0
burgers = 0.40e-9
modulus_ratio = 1.03
thickness_error = 10e-6
M = C11 + C12 - 2 * C12**2 / C11
nu = C12 / (C11 + C12)
young = M * (1 - nu)
stress = M * misfit

# Dislocation relaxation at growth temperature, 60-degree misfit lines
growth_misfit = misfit + expansion_gap * (growth_T - room_T)
f_growth = abs(growth_misfit)
shear = young / (2 * (1 + nu))


def equilibrium_strain(h):
    return (burgers * (1 - nu / 4) * (np.log(h / burgers) + 1)
            / (4 * np.pi * (1 + nu) * h))


critical = brentq(lambda h: equilibrium_strain(h) - f_growth, 4e-9, 1e-4)


def relaxed_share(h):
    """Share of growth misfit removed at least total energy."""
    line = (shear * burgers**2 * (1 - nu / 4) / (4 * np.pi * (1 - nu))
            * (np.log(h / burgers) + 1))

    def energy(s):
        strain_energy = M * h * (f_growth * (1 - s))**2
        line_energy = 2 * s * f_growth / (burgers / 2) * line
        return (strain_energy + line_energy) / (M * h * f_growth**2)

    return minimize_scalar(energy, bounds=(0, 1), method="bounded",
                           options={"xatol": 1e-9}).x


assert relaxed_share(0.9 * critical) < 1e-4
assert relaxed_share(1.1 * critical) > 1e-2
share_film = relaxed_share(film)
residual = equilibrium_strain(film)
assert abs(f_growth * (1 - share_film) / residual - 1) < 1e-4
possible_loss = share_film * f_growth / abs(misfit)

print(f"Leading coefficient, misfit stress: {slope_equal:.4f}")
print(f"Leading coefficient, mean film stress: {slope_mean:.4f}")
print(f"1% limit relative to Stoney: h = 1/{1/limit_stoney:.1f}")
print(f"1% limit relative to true curvature: h = 1/{1/limit_true:.1f}")
print(f"1% limit with mean film stress: h = 1/{1/limit_mean:.1f}")
for inverse in (1000, 300, 100, 30, 10):
    h = 1 / inverse
    print(f"h = 1/{inverse}: correction {100*(ratio_misfit(h)-1):.3f} %, "
          f"-3h = {-300*h:.3f} %")
print(f"Input C11, C12: {C11/1e9:.0f}, {C12/1e9:.0f} GPa")
print(f"Biaxial modulus: {M/1e9:.1f} GPa; Poisson ratio: {nu:.3f}")
print(f"Film thickness: {film*1e6:.1f} um; misfit: {misfit:.2e}")
print(f"Misfit stress: {stress/1e6:.1f} MPa")
print(f"Input density: {density/1000:.2f} g/cm3")

cases = (("Wafer", 650e-6, 75e-3), ("Chip", 150e-6, 5e-3))
for name, substrate, radius in cases:
    h = film / substrate
    H = film + substrate
    k_st = stoney(film, substrate, stress, M)
    k_bi, mean = minimize_energy(film, substrate, misfit, M, M)
    assert abs(k_bi / k_st * (1 + h)**3 - 1) < 1e-9
    inferred = k_bi * M * substrate**2 / (6 * film)
    bow = k_bi * radius**2 / 2
    loss = large_deflection_loss(k_bi, radius, H, nu)
    estimate = large_deflection_estimate(k_bi, radius, H, nu)
    assert abs(loss / estimate - 1) < 0.15
    plate_D = young * H**3 / (12 * (1 - nu**2))
    drop = sag_centre(density * gravity * H, radius, plate_D, nu)
    k_m, _ = minimize_energy(film, substrate, misfit, modulus_ratio * M, M)
    k_thick = stoney(film, substrate + thickness_error, stress, M)
    print(f"{name}: substrate {substrate*1e6:.0f} um, "
          f"radius {radius*1e3:.0f} mm, h = {h:.5f}")
    print(f"{name}: Stoney {k_st:.5f}, bilayer {k_bi:.5f} 1/m")
    print(f"{name}: correction {100*(k_bi/k_st-1):.2f} %, "
          f"-3h = {-300*h:.2f} %")
    print(f"{name}: stress inferred by Stoney {inferred/1e6:.2f} MPa")
    print(f"{name}: actual mean film stress {mean/1e6:.2f} MPa")
    print(f"{name}: bow {bow*1e6:.2f} um")
    print(f"{name}: film limit h_s/300 = {substrate/300*1e6:.2f} um")
    print(f"{name}: large-deflection loss {100*loss:.3f} %, "
          f"estimate {100*estimate:.3f} %")
    print(f"{name}: gravity sag {drop*1e6:.4f} um, "
          f"{100*drop/abs(bow):.3f} % of bow")
    print(f"{name}: curvature change for M_f/M_s = {modulus_ratio:.2f}: "
          f"{100*(k_m/k_bi-1):.2f} %")
    print(f"{name}: Stoney change for +{thickness_error*1e6:.0f} um "
          f"substrate: {100*(k_thick/k_st-1):.2f} %")

print(f"Expansion difference: {expansion_gap*1e6:.2f} ppm/K")
thermal = expansion_gap * warming / misfit
print(f"Curvature change on warming by {warming:.0f} K: {100*thermal:.2f} %")
print(f"Room and growth temperature: {room_T:.0f}, {growth_T:.0f} K")
print(f"Misfit at growth temperature: {growth_misfit:.2e}")
print(f"Burgers vector: {burgers*1e9:.2f} nm")
print(f"Critical thickness at growth: {critical*1e9:.0f} nm")
print(f"Equilibrium residual strain magnitude in film: {residual:.2e}")
print(f"Curvature loss by equilibrium relaxation: {100*possible_loss:.1f} %")
print("finished without a failed check")
```

It prints:

```
Leading coefficient, misfit stress: -2.9999
Leading coefficient, mean film stress: 1.0000
1% limit relative to Stoney: h = 1/298.0
1% limit relative to true curvature: h = 1/301.0
1% limit with mean film stress: h = 1/100.0
h = 1/1000: correction -0.299 %, -3h = -0.300 %
h = 1/300: correction -0.993 %, -3h = -1.000 %
h = 1/100: correction -2.941 %, -3h = -3.000 %
h = 1/30: correction -9.369 %, -3h = -10.000 %
h = 1/10: correction -24.869 %, -3h = -30.000 %
Input C11, C12: 119, 54 GPa
Biaxial modulus: 124.0 GPa; Poisson ratio: 0.312
Film thickness: 8.0 um; misfit: -7.00e-04
Misfit stress: -86.8 MPa
Input density: 5.32 g/cm3
Wafer: substrate 650 um, radius 75 mm, h = 0.01231
Wafer: Stoney -0.07953, bilayer -0.07666 1/m
Wafer: correction -3.60 %, -3h = -3.69 %
Wafer: stress inferred by Stoney -83.67 MPa
Wafer: actual mean film stress -82.65 MPa
Wafer: bow -215.61 um
Wafer: film limit h_s/300 = 2.17 um
Wafer: large-deflection loss 1.706 %, estimate 1.846 %
Wafer: gravity sag 30.6270 um, 14.205 % of bow
Wafer: curvature change for M_f/M_s = 1.03: 2.85 %
Wafer: Stoney change for +10 um substrate: -3.01 %
Chip: substrate 150 um, radius 5 mm, h = 0.05333
Chip: Stoney -1.49333, bilayer -1.27779 1/m
Chip: correction -14.43 %, -3h = -16.00 %
Chip: stress inferred by Stoney -74.27 MPa
Chip: actual mean film stress -70.52 MPa
Chip: bow -15.97 um
Chip: film limit h_s/300 = 0.50 um
Chip: large-deflection loss 0.174 %, estimate 0.176 %
Chip: gravity sag 0.0105 um, 0.066 % of bow
Chip: curvature change for M_f/M_s = 1.03: 2.42 %
Chip: Stoney change for +10 um substrate: -12.11 %
Expansion difference: 0.60 ppm/K
Curvature change on warming by 60 K: -5.14 %
Room and growth temperature: 300, 973 K
Misfit at growth temperature: -2.96e-04
Burgers vector: 0.40 nm
Critical thickness at growth: 632 nm
Equilibrium residual strain magnitude in film: 3.05e-05
Curvature loss by equilibrium relaxation: 38.0 %
finished without a failed check
```
